# Choosing the k-point spacing for a plane-wave Berry phase

## A crystal of separate orbitals

Take a one-dimensional crystal with lattice constant \(a\) and one filled band, made of copies of a single orbital \(w(x)\) that do not overlap. Inside the cell that holds \(w\), the Bloch state \(\psi_k=\sum_R e^{ikR}w(x-R)\) equals \(w\), so its periodic part is

\[
u_k(x)=e^{-ikx}\psi_k(x)=e^{-ikx}w(x).
\]

Let \(b=2\pi/a\), and place \(N\) points \(k_j=jh\) with spacing \(h=b/N\). The overlap of neighbours is the same on every link:

\[
\langle u_k|u_{k+h}\rangle=\int e^{-ihx}|w|^2dx
=e^{-ih\bar x}\left(1-\frac{h^2\mu_2}{2}+\frac{ih^3\mu_3}{6}+\dots\right).
\]

Here \(\bar x\) is the centre of \(|w|^2\), and \(\mu_2,\mu_3\) are its second and third central moments. The phase of the overlap is \(-h\bar x+h^3\mu_3/6+O(h^5)\). The discrete Berry phase is minus the sum of the \(N\) link phases. Since \(Nh=b\),

\[
\phi_N=b\bar x-\frac{b\mu_3}{6}h^2+O(h^4).
\]

The phase measures where the electron sits. The spacing error is quadratic, and its coefficient is set by the third central moment of the charge.

The last link ends at \(k=b\), where \(u_b=e^{-ibx}u_0\). Suppose \(u_0\) itself were used there. For a very narrow orbital the first \(N-1\) links have total phase \(-(b-h)\bar x\), the faulty last link has \(+(b-h)\bar x\), and the position cancels out.

A real calculation has overlapping orbitals, several bands and arbitrary phases from the diagonalizer. The rest of this guide shows what survives, and how to choose \(N\), the number of k points along the string.

## What is computed

The string runs from \(k_0\) to \(k_0+b\), where \(b\) is a reciprocal-lattice vector. In three dimensions the components of \(k\) perpendicular to \(b\) are held fixed, and the algebra below is unchanged. The \(M\) bands of interest must be separated from all others by a gap at every \(k\) on the string. The Hamiltonian is a mean-field one, periodic in the lattice, with a smooth potential:

\[
H_{GG'}(k)=\frac{\hbar^2(k+G)^2}{2m}\delta_{GG'}+V(G-G').
\]

The periodic parts are \(u_{nk}(x)=\sum_G c_{nk}(G)e^{iGx}\), up to a common normalization. The coefficients of the \(M\) bands are the columns of a matrix \(c_k\), with \(c_k^\dagger c_k=1\). Methods with a non-trivial overlap operator need extra terms that are not treated here.

The points \(k_0\) and \(k_0+b\) label the same Bloch states, so we may set \(\psi_{k_0+b}=\psi_{k_0}\). Then

\[
u_{k_0+b}=e^{-ibx}u_{k_0}=\sum_G c_{k_0}(G)e^{i(G-b)x}
=\sum_G c_{k_0}(G+b)e^{iGx}.
\]

The closing coefficients are therefore read from shifted indices:

\[
c_{k_0+b}(G)=(Tc_{k_0})(G)=c_{k_0}(G+b).
\]

With \(c_j=c_{k_j}\) for \(j<N\) and \(c_N=Tc_0\), the discrete phase is

\[
\phi_N=-\operatorname{Im}\ln\prod_{j=0}^{N-1}\det S_j,\qquad S_j=c_j^\dagger c_{j+1}.
\]

It is defined modulo \(2\pi\), provided no determinant vanishes.

## Why the diagonalizer's phases do not matter

A diagonalizer may return any unitary mixture \(c_jU_j\) within the group of bands, chosen independently at each point. The operator \(T\) moves rows, while \(U_0\) mixes columns, so \(T(c_0U_0)=(Tc_0)U_0\). The closing point thus carries \(U_N=U_0\), and

\[
\prod_j\det(U_j^\dagger S_jU_{j+1})
=\prod_j\det S_j\;\prod_{j=0}^{N-1}(\det U_j)^*\det U_{j+1}.
\]

In the last product each \(\det U_j\) meets its own conjugate once, and \(|\det U_j|=1\). The factor is one, and \(\phi_N\) is gauge invariant at every \(N\), not merely in the limit.

Two faulty closings fail differently. If the states at \(k_0+b\) are diagonalized afresh, then \(U_N\ne U_0\) and an arbitrary phase remains. If \(c_0\) is used without the shift, the result is still gauge invariant, so repeating the run does not expose the fault. As \(N\) grows, \(c_{N-1}\) tends to \(Tc_0V\) with some unitary \(V\). The correct last determinant tends to \((\det V)^*\), the faulty one to \((\det V)^*\det(c_0^\dagger T^\dagger c_0)\). The phase error tends to

\[
-\arg\det(c_0^\dagger T^\dagger c_0),
\]

which depends on the states at \(k_0\) and does not shrink with \(h\).

## The continuum phase and its meaning

Let \(v(k)\) be a smooth choice of the \(M\) columns that closes correctly, \(v(k_0+b)=Tv(k_0)\). The target is

\[
\phi=\int_{k_0}^{k_0+b}i\operatorname{tr}(v^\dagger v')\,dk ,
\]

where a prime means \(d/dk\). To read it, form Wannier functions \(w_n=b^{-1}\int\psi_{nk}\,dk\) from cell-normalized Bloch states in this gauge. Using \(xe^{ikx}=-i\partial_ke^{ikx}\) and integrating by parts,

\[
xw_n=\frac1b\int e^{ikx}\,i\partial_kv_{nk}\,dk .
\]

The boundary term vanishes because \(e^{ikx}v_{nk}\) is the same at both ends. For a lattice-periodic \(f\), \(\int\psi_{nk'}^*e^{ikx}f\,dx=b\,\delta(k-k')\int_{\rm cell}v_{nk'}^*f\,dx\), because \(\sum_Re^{i(k-k')R}=b\,\delta(k-k')\) within one zone. The overlap with \(w_n\) is therefore \(b^{-1}\int i\,v_{nk}^\dagger v_{nk}'\,dk\), and summing over \(n\) gives

\[
\sum_n\langle w_n|x|w_n\rangle=\phi/b\quad(\text{modulo }a).
\]

The phase depends on the origin. Moving the crystal by \(x_0\) multiplies \(c(G)\) by \(e^{-iGx_0}\). These factors cancel in the inner links. In the closing link, \(c_0(G+b)\) carries an extra \(e^{-ibx_0}\) for each band, so \(\phi_N\) increases by \(Mbx_0\) at any \(N\). Electronic phases of two structures should be compared with one common origin, and with the ions included if a dipole is wanted.

## Why the error is quadratic

**Parallel transport.** Start from any smooth columns \(v(k)\) and set \(\tilde u=vR\), where \(R'=-(v^\dagger v')R\) and \(R(k_0)=1\). Since \(v^\dagger v'\) is anti-Hermitian, \(R\) stays unitary, and

\[
\tilde u^\dagger\tilde u'=R^\dagger(v^\dagger v'R+R')=0 .
\]

These columns need not close. At the end \(T\tilde u(k_0)=\tilde u(k_0+b)W\) with a unitary \(W\). If \(v\) is the closing gauge, then \(v=\tilde uR^{-1}\). Write \(Q=R^{-1}\), so that \(i\operatorname{tr}(v^\dagger v')=i\operatorname{tr}(Q^\dagger Q')=i\,(\ln\det Q)'\). Closure requires \(Q(k_0+b)=WQ(k_0)\). Hence

\[
\phi=i\ln\det W=-\arg\det W\quad(\text{modulo }2\pi).
\]

**Splitting.** Gauge invariance allows \(\tilde u\) to be used at every mesh point. The last link becomes \(\tilde u(k_{N-1})^\dagger\tilde u(k_N)W\), so

\[
\phi_N=\phi+\sum_j\theta_j,\qquad
\theta_j=-\operatorname{Im}\ln\det[\tilde u(k_j)^\dagger\tilde u(k_{j+1})].
\]

The whole discretization error is the sum of the \(\theta_j\).

**Parity.** Regard \(\theta\) as a function of the link's midpoint and of \(h\). Replacing \(h\) by \(-h\) exchanges the two ends, which conjugates the determinant and reverses \(\theta\). Only odd powers of \(h\) occur.

**The first surviving power.** Expanding about the left end, with \(\tilde u^\dagger\tilde u'=0\),

\[
\tilde u(k)^\dagger\tilde u(k+h)=1+\frac{h^2}{2}\tilde u^\dagger\tilde u''+\frac{h^3}{6}\tilde u^\dagger\tilde u'''+O(h^4).
\]

Differentiating \(\tilde u^\dagger\tilde u'=0\) once and twice gives

\[
\tilde u^\dagger\tilde u''=-\tilde u'^\dagger\tilde u',\qquad
\tilde u^\dagger\tilde u'''=-\tilde u''^\dagger\tilde u'-2\tilde u'^\dagger\tilde u''.
\]

The logarithm of the determinant is the trace of the logarithm, and squares of the correction start at \(h^4\). The \(h^2\) term has a real trace and affects only the modulus. Let \(t=\operatorname{Im}\operatorname{tr}(\tilde u'^\dagger\tilde u'')\). The cubic term has imaginary trace \((+t-2t)h^3/6=-th^3/6\), so \(\theta=+th^3/6\). Taking \(t\) at the midpoint instead changes this at order \(h^4\); parity then leaves a remainder \(O(h^5)\).

**A gauge-invariant coefficient.** Let \(P=\tilde u\tilde u^\dagger=c_kc_k^\dagger\). Differentiating \(P\tilde u=\tilde u\), and using \(P\tilde u'=\tilde u(\tilde u^\dagger\tilde u')=0\), gives \(\tilde u'=P'\tilde u\). A second derivative gives \(\tilde u''=P''\tilde u+P'P'\tilde u\). Thus

\[
\operatorname{tr}(\tilde u'^\dagger\tilde u'')=\operatorname{Tr}[PP'P'']+\operatorname{Tr}[PP'P'P'P].
\]

From \(P^2=P\) follows \(P'P+PP'=P'\). Multiplying on both sides by \(P\), or by \(1-P\), shows that \(P'\) has no block within the group or within its complement. Three factors of \(P'\) lead out of the group, so the last trace is zero.

**Summation.** There are \(N=b/h\) links. The sum \(\sum_jh\,t\) at midpoints differs from the integral of \(t\) by at most \(O(h^2)\). Therefore

\[
\boxed{\phi_N=\phi+Ch^2+O(h^4),\quad
C=\frac16\int_{k_0}^{k_0+b}\operatorname{Im}\operatorname{Tr}[PP'P'']\,dk}
\]

modulo \(2\pi\). For the separate orbitals, \(\tilde u=e^{-ik(x-\bar x)}w\) gives \(t=-\mu_3\), and the opening result \(C=-b\mu_3/6\) returns.

## When the setting needs care

**Small gaps.** Between a band \(v\) in the group and a band \(c\) outside it, first-order perturbation theory gives \(\langle c|P'|v\rangle=\langle c|H'|v\rangle/(E_v-E_c)\). The states turn over a k interval of about \(|E_c-E_v|/|\langle c|H'|v\rangle|\), and \(h\) should be well below it. If the gap closes on the string, \(P\) need not be smooth, and the derivation above no longer guarantees the law.

**Inversion symmetry.** With the origin at an inversion centre, \(P(-k)=IP(k)I\), where \(I\) is inversion. In three dimensions the argument applies to a string that inversion maps onto itself. Then \(P'\) changes sign between \(k\) and \(-k\) while \(P''\) does not. The integrand of \(C\) is odd, and \(C=0\). On a mesh that inversion maps onto itself, reversing the string conjugates the product, so the product is real and \(\phi_N\) is 0 or \(\pi\). For the Hamiltonian written above more holds. A real potential with an inversion centre at the origin has real \(V(G)\), so \(H(k)\) is a real matrix at every \(k\), the columns \(c_k\) can be chosen real, and every \(\det S_j\) is real. The integrand of \(C\) then vanishes at each \(k\), and \(\phi_N\) is 0 or \(\pi\) on any mesh and any string. On a coarse mesh, which of the two values appears can depend on where the points lie. Suppose it contains both \(k=0\) and \(k=b/2\), as for even \(N\) with \(k_0=0\). Choose \(c_{b-k}=TIc_k\) for \(0<k<b/2\). Each link then pairs with its mirror image to give \(|\det S_j|^2\), apart from the products of the inversion eigenvalues of the group at \(k=0\) and \(k=b/2\). The sign is fixed by those eigenvalues at any such \(N\), provided no determinant vanishes. If instead a link straddles \(k=b/2\), its determinant is \(\det(c_k^\dagger TIc_k)\), which is real but is guaranteed to take the sign of the eigenvalue product at \(k=b/2\) only as \(h\to0\); the same holds, without \(T\), for a link across \(k=0\). A coarse mesh of that kind can give the wrong value when the gap there is small. Take two point orbitals at \(\pm d\), with hopping \(-t_1\) across the origin and \(-t_2\) across the cell boundary. For the lower band the straddling determinant is \(\cos(\alpha+hd)\), with \(\alpha=\arg(t_1+t_2e^{ika})\) at \(k=(b-h)/2\). If \(t_1\) is slightly above \(t_2\), the inversion eigenvalue at \(k=b/2\) is \(+1\), yet at fixed \(h\) the determinant is close to \(-\sin[h(d-a/4)]\), which is negative for \(d>a/4\). The modulus of the straddling determinant should therefore be close to one before its sign is trusted.

**The basis.** A cutoff \(|k+G|\le K\) suits the closing shift: \(G\) belongs to the basis at \(k_0+b\) when \(G+b\) belongs to the basis at \(k_0\). One fixed set of \(G\) for all \(k\) loses coefficients at its edge. The sphere has its own cost, since plane waves enter and leave along the string and \(P\) makes jumps, which shrink as the cutoff grows. The quadratic law can be expected while the spacing error is large compared with the effect of these jumps.

## A worked case

The model potential is

\[
V(x)=U_1\cos bx+U_2\sin2bx,
\]

with \(a=5\) Å, \(U_1=6\) eV, \(U_2=10\) eV and the electron mass in the kinetic energy. It has no inversion centre. The cutoff is \(K=16.3\,b\), with \(b=1.256637\) Å⁻¹. The two lowest bands form the group; the smallest direct gap above them is 7.49 eV on a 64-point mesh.

A reference phase comes from real space. Two Gaussians were projected on the bands and orthonormalized at each of 48 k points, and the resulting Wannier functions were integrated numerically. Their centres are \(-0.8539552\) Å and \(1.9851925\) Å, so

\[
\phi=1.256637\times(-0.8539552+1.9851925)=1.421555\ \text{rad}.
\]

The overlap products, with \(k_0=0\), give:

| \(N\) | \(\phi_N\) (rad) | \(\phi_N-\phi\) (rad) | error\(/h^2\) (rad Å²) |
|---:|---:|---:|---:|
| 4 | 1.423574 | 2.019e-3 | 0.02046 |
| 8 | 1.422063 | 5.084e-4 | 0.02060 |
| 16 | 1.421682 | 1.273e-4 | 0.02064 |
| 64 | 1.421563 | 7.963e-6 | 0.02065 |

Finite differences of \(P\), inserted in the formula for \(C\), give 0.02065 rad Å², the value the last column approaches. The sign of \(C\) is not fixed in general: for the lowest band alone the same procedure gives \(-0.01966\) rad Å², and \(\phi_N\) approaches its limit from below.

The faulty closings show up clearly. With a freshly diagonalized endpoint, two random unitary mixtures of its columns gave phases 0.48 rad apart at \(N=8\). Without the index shift the phase is wrong by \(-1.446\) rad at \(N=16\) and \(-1.451\) rad at \(N=128\). At \(N=128\) the modulus of the closing determinant is 0.99994 with the shift and 0.664 without it. Without the shift it tends to \(|\det(c_0^\dagger T^\dagger c_0)|\) rather than to one. That limit is itself close to one for well-localized orbitals, so the sign of the fault is a closing modulus that does not approach one as \(N\) grows.

To see the basis effect, the cutoff was reduced to five plane waves. The shifted states from \(k_0\) were compared with states diagonalized at \(k_0+b\) through the modulus of their overlap determinant. With the sphere it is one to rounding error. With the fixed set \(G=-2b,\dots,2b\) it falls short of one by 0.020.

## Choosing the number of points

1. Choose the cutoff and the group of bands first, and look for small gaps along the string.
2. Diagonalize at \(N\) points, omitting \(k_0+b\). Build the closing columns by reading \(c_{k_0}(G+b)\), with zero for any coefficient outside the basis.
3. Multiply the determinants and inspect their moduli. With \(N_G\) plane waves the overlaps cost about \(NM^2N_G\) operations and the determinants about \(NM^3\).
4. Repeat with \(2N\) points, and add a multiple of \(2\pi\) if needed to bring the two phases onto one branch.

At leading order the errors are \(Ch^2\) and \(Ch^2/4\). Their difference is \(3Ch^2/4\), so the error remaining at \(2N\) is one third of the change:

\[
\phi_{2N}-\phi\simeq\frac{\phi_N-\phi_{2N}}3 .
\]

For \(N=8\) and 16 in the example this is \((1.422063-1.421682)/3=1.27\times10^{-4}\) rad, in agreement with the table. Subtracting the estimate gives the extrapolated phase

\[
\frac{4\phi_{2N}-\phi_N}{3}=\phi+O(h^4).
\]

Here it equals 1.421555 rad, about \(3\times10^{-7}\) rad from the reference when all computed digits are kept.

For a phase tolerance \(\varepsilon\), the leading term requires

\[
N\gtrsim b\sqrt{|C|/\varepsilon}.
\]

With \(\varepsilon=10^{-5}\) rad the example needs \(1.2566\sqrt{0.02065/10^{-5}}\approx57\), hence 58 points without extrapolation. For a tolerance \(\delta\) on the summed Wannier centres, set \(\varepsilon=b\delta\). If doubling \(N\) again does not reduce the change by about four, the estimate should not be used: either the mesh is still too coarse, or \(C\) is very small, or another error, such as that of the cutoff, has taken over. A ratio near four does not clear the cutoff, however: the part of its error that does not vary with \(N\) cancels in the change, so the cutoff must be converged separately.
